# Enumerating silicon carbide polytypes from cyclic stacking signs

## 1. Definitions and conventions

A silicon carbide polytype is treated as a periodic stack of identical Si–C bilayers. Let $\mathbf a_1,\mathbf a_2$ be lateral lattice vectors of length $a$ at $60^\circ$, let $\hat{\mathbf z}$ be the stacking direction, and let $h$ be the height of a bilayer. Bilayer $i$ occupies one of three lateral sites, labelled $p_i=0,1,2$ or A, B, C. Its atoms are at

$$
\mathrm{Si}:\ p_i\boldsymbol\delta+ih\hat{\mathbf z},\qquad
\mathrm{C}:\ p_i\boldsymbol\delta+\left(i+\tfrac34\right)h\hat{\mathbf z},\qquad
\boldsymbol\delta=\frac{\mathbf a_1+\mathbf a_2}{3},
$$

together with all lateral lattice translations. Since $3\boldsymbol\delta$ is a lattice vector, $p_i$ matters only modulo 3. The stack is always read along the direction of the vertical Si→C bond.

The bonds are ideal tetrahedral ones. A vertical bond has length $3h/4$. A tilted bond has horizontal length $|\boldsymbol\delta|=a/\sqrt3$ and vertical length $h/4$. Equal bond lengths require

$$
\frac{a^2}{3}+\frac{h^2}{16}=\frac{9h^2}{16}
\quad\Longrightarrow\quad \frac{a^2}{3}=\frac{h^2}{2}
\quad\Longrightarrow\quad h=\sqrt{\frac23}\,a .
$$

Tetrahedral bonding forbids neighbouring bilayers on the same site. The step between them is therefore a sign,

$$
p_{i+1}\equiv p_i+s_i \pmod 3,\qquad s_i=\pm1 .
$$

An $n$-bilayer polytype is one whose shortest purely vertical translation is $nh$. Two stacks are the same polytype if an isometry carries one onto the other, Si onto Si and C onto C. The problem concerns which structures are possible; their energies and growth rates do not enter.

## 2. Lateral closure and the shortest cell

A vertical translation by $n$ bilayers is a symmetry when $p_{i+n}=p_i$ for every $i$. The signs must then repeat after $n$ places. Adding the steps in one cell gives the second condition,

$$
p_n-p_0\equiv\sum_{i=0}^{n-1}s_i\equiv0\pmod3. \tag{1}
$$

Conversely, a repeated word that obeys (1) returns every bilayer to its site. Such a word is called closed.

The closed words can be counted with $\omega=e^{2\pi i/3}$. For an integer $M$, the average $\frac13\sum_{k=0}^{2}\omega^{kM}$ is 1 if 3 divides $M$ and 0 otherwise. Put $M=\sum_i s_i$ and sum over all words. The sum factorizes, because each sign is chosen independently:

$$
T(n)=\frac13\sum_{k=0}^{2}\left(\omega^k+\omega^{-k}\right)^n
=\frac{2^n+2(-1)^n}{3}. \tag{2}
$$

The term $k=0$ gives $2^n$. The other two give $(-1)^n$ each, since $\omega+\omega^{-1}=-1$.

A closed word may still repeat a shorter closed cell. The vertical periods of a stack, measured in bilayers, are closed under addition and subtraction, so they are the multiples of the smallest one, $m$. Hence $m$ divides $n$. If $P(n)$ is the number of words whose shortest closed cell is $n$, then

$$
P(n)=T(n)-\sum_{m\mid n,\;m<n}P(m). \tag{3}
$$

For six bilayers, $T(6)=(64+2)/3=22$. Also $P(1)=T(1)=0$, $P(2)=T(2)=2$ and $P(3)=T(3)=2$, so

$$
P(6)=22-0-2-2=18 .
$$

The shorter cell must itself close. The one-letter word $+$ repeats in its signs at every bilayer, but its site moves from A to B. Its shortest vertical cell is $+++$, the cubic polytype 3C. A rule that discarded every word with a repeated sign pattern would lose 3C.

## 3. Which words describe the same crystal?

Two operations plainly preserve the crystal. Starting the cell at another bilayer shifts the word cyclically. A half-turn about the stacking axis changes $\boldsymbol\delta$ into $-\boldsymbol\delta$, and so reverses all signs. It remains to show that no other identification has been missed.

**The stacking axis is intrinsic.** Consider the vertical bond in bilayer $i$. Seen from its Si atom, the other three neighbours lie in bilayer $i-1$, with horizontal displacements equivalent to $-s_{i-1}\boldsymbol\delta$. Seen from its C atom, the other three lie in bilayer $i+1$, displaced by vectors equivalent to $+s_i\boldsymbol\delta$. The three shortest vectors of each kind form a triangle, and the triangles for $+\boldsymbol\delta$ and $-\boldsymbol\delta$ are opposite. They coincide in projection, so that the bond is eclipsed, when $s_i=-s_{i-1}$. Each sign change thus gives an eclipsed vertical bond.

A tilted bond is never eclipsed. Let it run from a C atom to a Si atom with displacement $\mathbf d+\frac h4\hat{\mathbf z}$, and let $\mathbf d',\mathbf d''$ be the horizontal parts of the other two tilted bonds of that C atom. The remaining bonds at the two ends are

$$
\text{at C: }\ -\tfrac{3h}{4}\hat{\mathbf z},\quad \mathbf d'+\tfrac h4\hat{\mathbf z},\quad \mathbf d''+\tfrac h4\hat{\mathbf z};
$$

$$
\text{at Si: }\ +\tfrac{3h}{4}\hat{\mathbf z},\quad -\mathbf d'-\tfrac h4\hat{\mathbf z},\quad -\mathbf d''-\tfrac h4\hat{\mathbf z}.
$$

One set is the negative of the other. Projected along the bond, they form opposite triangles, so the bond is staggered.

An isometry keeps eclipsed bonds eclipsed. If a word contains a sign change, every eclipsed bond is parallel to the stacking axis, and an isometry between two such crystals must keep that axis. A word without a sign change is 3C, which has no eclipsed bonds and cannot coincide with any other polytype. Its two words, $+++$ and $---$, are related by sign reversal.

**The remaining isometries give shifts and sign reversal.** The vertical Si→C bond points upwards in both crystals, so the isometry cannot turn the axis over. It moves heights by a whole number $k$ of bilayers. Its lateral linear part maps the triangular lattice onto itself and therefore permutes the centres of the lattice triangles. These are the points equivalent to $\pm\boldsymbol\delta$, so $\boldsymbol\delta$ goes to $g\boldsymbol\delta$ with $g=\pm1$, up to a lattice vector. The signs transform as

$$
s'_{i+k}=g\,s_i . \tag{4}
$$

There are thus $2n$ operations on a word, and they form a group.

**Order reversal is a different matter.** Reflection in a horizontal plane gives $p'_i=p_{-i}$, and hence

$$
s'_i=p_{-i-1}-p_{-i}\equiv-s_{-i-1}\pmod3 .
$$

A half-turn removes the minus sign and leaves the reversed word. The reflection, however, also puts C where Si stood in each bilayer. For SiC the reversed word is therefore a new polytype unless (4) already relates it to the original. In diamond both atoms are carbon, and the reversal is an equivalence.

## 4. The algorithm and its cost

For a given $n$:

1. Generate each of the $2^n$ sign words.
2. Discard the word if its sum is not a multiple of 3.
3. For each proper divisor $m$ of $n$, discard the word if it repeats its first $m$ signs and those $m$ signs are closed.
4. Form the $2n$ images under cyclic shift and sign reversal. Take the lexicographically largest, with $+$ above $-$, as representative.
5. Store the representative in a set. The size of the set is the number of polytypes.

The representative belongs to the orbit of the word and is the same for every member of that orbit. Different orbits share no words, so they have different representatives. The set therefore holds one entry per polytype.

Forming and comparing $2n$ images of length $n$ takes of order $n^2$ operations. The total cost is of order $n^22^n$, which limits the method to moderate $n$.

## 5. Six bilayers by hand

The sum of six signs is even and lies between $-6$ and $6$. Closure allows $-6$, $0$ and $6$. The sums $\pm6$ belong to $++++++$ and $------$, which repeat 3C. The sum zero belongs to $\binom63=20$ words. Of these, $+-+-+-$ and $-+-+-+$ repeat the two-bilayer cell $+-$, known as 2H. A three-sign cell cannot have sum zero, so no further zero-sum word is removed. The 18 words found from (3) remain.

Now arrange each word on a ring. Its plus signs and minus signs form equally many runs, with three signs of each kind to distribute.

- One run of each kind gives $+++---$.
- Two runs of each kind have lengths 2 and 1. They can be arranged as $++-+--$ or $++--+-$.
- Three runs of each kind give $+-+-+-$, already removed.

Reversing the signs of $++-+--$ gives $--+-++$. Started at its last two signs, this reads $++--+-$. The two arrangements in the second item are one polytype. The result is two structures:

| Signs | Sites | Run lengths | Orbit size | Eclipsed vertical bonds |
|---|---|---:|---:|---:|
| $+++---$ | ABCACB | 33 | 6 | 2 of 6 |
| $++-+--$ | ABCBCB | 2112 | 12 | 4 of 6 |

The run lengths are the Zhdanov symbol. The structure 33 is known as 6H. The eclipsed fractions, $1/3$ and $2/3$, are unchanged by isometries, so the two structures are distinct. The first orbit has half the full size because a shift by three places equals sign reversal. The orbit sizes add to $6+12=18$, which accounts for every remaining word.

## 6. Error analysis of the count

The algorithm uses integers, so the count carries no rounding error. An error can enter through a wrong rule, and its size depends on $n$. The table gives the results of the algorithm and of two altered rules. One adds order reversal, as is right for diamond. The other discards every word with a shorter sign period, closed or not.

| $n$ | $P(n)$ | SiC | Reversal added | Sign-period rule |
|---:|---:|---:|---:|---:|
| 2 | 2 | 1 | 1 | 1 |
| 3 | 2 | 1 | 1 | 0 |
| 4 | 4 | 1 | 1 | 1 |
| 5 | 10 | 1 | 1 | 1 |
| 6 | 18 | 2 | 2 | 2 |
| 7 | 42 | 3 | 3 | 3 |
| 8 | 80 | 6 | 6 | 6 |
| 9 | 168 | 10 | 7 | 9 |

The correct answer at $n=6$ does not validate either altered rule. The case $n=9$ separates all three, and it can be worked out by hand. Closure allows the sums $\pm3$ and $\pm9$. The latter repeat 3C. Sign reversal lets us take the sum $+3$, which means six plus signs and three minus signs. Let $g_1,g_2,g_3\ge0$ be the numbers of plus signs between successive minus signs on the ring, with $g_1+g_2+g_3=6$.

If order does not matter, the possible sets are

$$
600,\ 510,\ 420,\ 411,\ 330,\ 321,\ 222 .
$$

These are the seven diamond stacks. Three gaps on a ring have two cyclic orders if all are different, and one otherwise. The sets 510, 420 and 321 each give two SiC polytypes, so the SiC count is $7+3=10$. An example is $+++++-+--$. After its run of five plus signs comes one minus sign; in the reversed reading there come two. Sign reversal cannot repair the difference, since it would give six minus signs.

The set 222 is $(++-)^3$. Its signs repeat after three bilayers, but $++-$ has sum 1 and does not close. The shortest vertical cell has nine bilayers, and the structure must be kept. The sign-period rule loses it and returns 9.

The same analysis shows why this rule does no harm at $n=6$. If the shortest sign period is $d$ and its sum is not a multiple of 3, closure first occurs after $3d$ bilayers. A loss at $n=6$ would need $d=2$. The two-letter words that fail to close are $++$ and $--$, and their shortest sign period is 1.

Omitting sign reversal, by contrast, does cause an error at six bilayers, as it also does at three, where $+++$ and $---$ would count as two polytypes. None of the 18 words has a shorter sign period, so cyclic shifts alone group them into $18/6=3$ classes. The count would be too large by one, an error of one half relative to the correct value.

### Large cells

For large $n$ most orbits have the full size $2n$, which suggests $N(n)\approx P(n)/(2n)$ for the number of polytypes. The error follows from Burnside's formula: the number of orbits is the average number of words fixed by an operation,

$$
N(n)=\frac1{2n}\sum_{k=0}^{n-1}\sum_{g=\pm1}F(k,g),
$$

where $F(k,g)$ counts the allowed words with $s_{i+k}=g\,s_i$. The identity gives $F(0,+1)=P(n)$, and pure sign reversal gives $F(0,-1)=0$. For $k\ne0$, a fixed word is determined by at most $\gcd(k,n)\le n/2$ signs, so $F\le2^{n/2}$. There are $2n-2$ such operations, and therefore

$$
\frac{P(n)}{2n}\le N(n)\le\frac{P(n)}{2n}+\frac{n-1}{n}\,2^{n/2}. \tag{5}
$$

Equations (2) and (3) give $P(n)=2^n/3$ up to terms of order $2^{n/2}$. The leading behaviour is

$$
N(n)\sim\frac{2^n}{6n},
$$

with a relative error of at most order $n2^{-n/2}$. This estimate is for long cells. At $n=6$ the ratio $P/(2n)$ is $18/12=1.5$, below the true value 2.

The missing half comes from one symmetry. Words fixed by a shift of three with sign reversal have the form $u(-u)$, where $u$ has three signs. There are eight, but $u=+-+$ and $u=-+-$ give repeated 2H and are excluded. Six remain. Shifts by one or five with sign reversal would fix only the excluded 2H words. A shift by two or four with sign reversal, applied three times, would require $s_i=-s_i$, which is impossible. Shifts without sign reversal fix none of the 18 words, as these have no shorter sign period. Thus

$$
N(6)=\frac{18+6}{12}=2 .
$$

## 7. Telling the two structures apart

Take a rough lateral constant $a=0.31$ nm. The ideal bilayer height is $h=\sqrt{2/3}\times0.31=0.253$ nm, and either cell has height $6h=1.52$ nm. In the ideal geometry the cell height cannot distinguish the structures, but interference between bilayers can. In real SiC the bilayer height grows slightly with the eclipsed fraction, so the two heights would differ by roughly 0.001 nm.

For the diffraction row $10.l$, the lateral reciprocal vector gives a phase $2\pi/3$ per step $\boldsymbol\delta$. The layer intensity is

$$
I_l=\left|\sum_{j=0}^{5}
\exp\left[2\pi i\left(\frac{p_j}{3}+\frac{lj}{6}\right)\right]\right|^2. \tag{6}
$$

The Si and C atoms within a bilayer contribute a further factor. In the ideal geometry it is the same for both structures at equal $l$. Direct summation gives

| $l$ | 0 | 1 | 2 | 3 | 4 | 5 |
|---|---:|---:|---:|---:|---:|---:|
| 33 | 0 | 3 | 9 | 12 | 9 | 3 |
| 2112 | 3 | 3 | 3 | 21 | 3 | 3 |

The entries at $l=0$ show the origin of the difference. In 33 each site occurs twice, and $2(1+\omega+\omega^2)=0$. In 2112 the sites A, B and C occur once, three times and twice. Since the real part of each product of different phases is $-\frac12$,

$$
|1+3\omega+2\omega^2|^2=1+9+4-(3+2+6)=3 .
$$

Each row adds to 36. Summing (6) over $l$ removes all products with different $j$ and leaves $6\times6$. The stacking redistributes the layer intensity (6) within one period of $l$ without changing its sum. The full intensity also contains the factor from the Si and C atoms, which depends on $l$, so its sum need not be the same for both structures.

In floating-point arithmetic the zero at $l=0$ need not come out as zero. If the amplitude $S_l$ has absolute error $\epsilon$, the intensity error is at most $2|S_l|\epsilon+\epsilon^2$. At a forbidden reflection the first term vanishes. The relative error is then undefined, and an absolute threshold should be used.

## 8. Lengths, growth conditions and limits of the model

On a wafer cut at angle $\theta$ from the basal plane, the surface crosses the six bilayers of a cell over the lateral distance

$$
L=\frac{6h}{\tan\theta}=\frac{1.52\ \text{nm}}{\tan4^\circ}=21.7\ \text{nm}
$$

for a rough offcut of $4^\circ$. If growth proceeds by the advance of steps, without nucleation on terraces, the sites exposed at the steps can guide the new material to continue the sequence. For small $\theta$ the relative error of $L$ is the relative error of $a$ plus that of $\theta$, in the worst case. With a two-digit $a$ and the angle taken as exactly $4^\circ$, the result should be read as about 22 nm; an uncertain angle makes it correspondingly rougher.

The inputs resemble SiC epitaxy by chemical vapour deposition. A growth temperature near 1900 K is typical, and a $4^\circ$ offcut is common for wafers of the four-bilayer polytype 4H; here it is applied to a six-bilayer cell. A rough mean linear expansion of $5\times10^{-6}$ per K between 300 K and 1900 K lengthens the cell by 0.8 %, or 0.012 nm. A rough departure of 0.2 % from the ideal ratio $h/a$, about right for 6H, adds 0.003 nm. In measured polytypes the departure rises with the eclipsed fraction, from zero in 3C to about 0.5 % in 2H, so it would be larger for 2112. Neither changes a site label, so neither changes the count. Real crystals also contain stacking faults, which break the assumed periodicity. One reversed sign changes the sum in (1) by $\pm2$, so a closed cell no longer closes. The count of two applies to perfect periodic stacks and does not describe a faulted layer.

The enumeration also cannot say which polytype will grow. Suppose that two stackings differ by a rough 1 meV per Si–C pair. At 1900 K, $k_{\mathrm B}T=164$ meV, so 164 pairs are needed for the total difference to equal $k_{\mathrm B}T$. Each pair occupies $\frac{\sqrt3}{2}a^2=0.0832$ nm² in a bilayer, and the corresponding area is

$$
164\times0.0832\ \text{nm}^2\approx14\ \text{nm}^2 .
$$

For a smaller patch, thermal energy exceeds this difference in stacking energy. For a larger patch the difference can matter, provided that the patch can still rearrange. The area varies inversely with the assumed energy difference and is an order-of-magnitude estimate. It refers to a patch one bilayer thick; if all six bilayers of a cell rearrange together, the same 164 pairs cover only about 2.3 nm². The energy that selects the site of a single new bilayer at a surface is also not the bulk difference between polytypes and can be several times larger. Edge energies, surface chemistry and the supply of silicon and carbon are left out, and each may decide the stacking that is formed.

Numerical values quoted here were computed with a short program.
